# Surface Green function and zero-energy pole of an SSH lead: test program

```python
"""Surface Green function of a semi-infinite SSH lead.

Sites 1,2,3,... have zero energy; bonds alternate t1,t2,t1,... from the surface.
Claim: G(z) = <1|(z-H)^-1|1> = [z^2+t2^2-t1^2-R(z)]/(2 z t2^2), with
R^2 = [z^2-(t1+t2)^2][z^2-(t1-t2)^2] and R -> z^2 at infinity.
Its residue at z=0 is max(0, 1-(t1/t2)^2): a pole only if t1 < t2.
Energies are in hartree, Green functions in 1/hartree.
Finite chains supply the independent side of the tests.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def chain(t1, t2, n_sites):
    bonds = np.where(np.arange(n_sites - 1) % 2 == 0, t1, t2)
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def chain_column(z, t1, t2, n_sites=800):
    """First column of the resolvent of a long finite chain."""
    source = np.zeros(n_sites, dtype=complex)
    source[0] = 1.0
    return np.linalg.solve(z * np.eye(n_sites) - chain(t1, t2, n_sites), source)


def closed_form(z, t1, t2):
    z = complex(z)
    top, edge = t1 + t2, abs(t1 - t2)
    # Each pair of square roots behaves as z at infinity; cuts cancel in the gap.
    root = (np.sqrt(z - top) * np.sqrt(z + top)
            * np.sqrt(z - edge) * np.sqrt(z + edge))
    return (z * z + t2**2 - t1**2 - root) / (2 * z * t2**2)


def decaying_factor(z, t1, t2):
    """Amplitude ratio between neighbouring cells, modulus below one."""
    c = (z * z - t1**2 - t2**2) / (t1 * t2)
    roots = np.roots([1.0, -c, 1.0])
    return roots[np.argmin(abs(roots))]


def contour_residue(t1, t2, n_points=64):
    radius = 0.5 * abs(t1 - t2)
    angles = 2 * np.pi * (np.arange(n_points) + 0.5) / n_points
    points = radius * np.exp(1j * angles)
    return np.mean([z * closed_form(z, t1, t2) for z in points])


def gap_weight(t1, t2, n_sites=400):
    """Site-1 probability of all finite-chain states deep in the gap."""
    energies, states = np.linalg.eigh(chain(t1, t2, n_sites))
    inside = abs(energies) < 0.5 * abs(t1 - t2)
    return np.sum(states[0, inside] ** 2)


def band_density(energy, t1, t2):
    product = ((t1 + t2)**2 - energy**2) * (energy**2 - (t1 - t2)**2)
    return np.sqrt(max(product, 0.0)) / (2 * np.pi * abs(energy) * t2**2)


def band_moment(power, t1, t2):
    value = quad(lambda e: band_density(e, t1, t2) * e**power,
                 abs(t1 - t2), t1 + t2, epsabs=0, epsrel=1e-8, limit=200)[0]
    return 2 * value


small, large = 0.06, 0.10
weak, strong, equal = (small, large), (large, small), (large, large)
print(f"hoppings: {small:.2f} and {large:.2f} hartree")
gap_edge, band_top = abs(small - large), small + large
print(f"gap edge: {gap_edge:.4f} hartree = {gap_edge * HARTREE_EV:.4f} eV")
print(f"band top: {band_top:.4f} hartree = {band_top * HARTREE_EV:.4f} eV")
band_energies = np.linalg.eigvalsh(chain(*strong, 800))
assert abs(np.min(abs(band_energies)) - gap_edge) < 1e-4
assert abs(np.max(band_energies) - band_top) < 1e-4

# Closed form and cell-to-cell decay against direct solution of a long chain.
worst = 0.0
test_points = [0.01 + 0.005j, 0.10 + 0.01j, -0.07 + 0.01j, 0.03j,
               0.05 - 0.01j, 0.3 + 0j]
for pair in (weak, strong, equal):
    points = test_points + ([0.02 + 0j] if pair != equal else [])
    for z in points:
        column = chain_column(z, *pair)
        factor = decaying_factor(z, *pair)
        surface = closed_form(z, *pair)
        error = abs(surface / column[0] - 1)
        worst = max(worst, error)
        assert error < 1e-9
        assert abs((1 + pair[0] / pair[1] * factor) / z / column[0] - 1) < 1e-9
        assert abs(column[1] - factor / pair[1]) < 1e-8 * abs(column[0])
        assert abs(column[2] - factor * column[0]) < 1e-8 * abs(column[0])
        assert abs(column[3] - factor * column[1]) < 1e-8 * abs(column[0])
print(f"largest relative error of closed form: {worst:.1e}")

# Pole weight from three roads, for both terminations.
for name, pair in (("weak first bond", weak), ("strong first bond", strong)):
    t1, t2 = pair
    predicted = max(0.0, 1 - (t1 / t2)**2)
    contour = contour_residue(t1, t2)
    diagonal = gap_weight(t1, t2)
    factor = decaying_factor(0.0, t1, t2)
    band = band_moment(0, t1, t2)
    assert abs(contour - predicted) < 1e-10
    assert abs(diagonal - predicted) < 1e-10
    assert abs(1 + t1 / t2 * factor - predicted) < 1e-10
    assert abs(band + diagonal - 1) < 1e-6
    for power in (2, 4, 6):
        exact = np.linalg.matrix_power(chain(t1, t2, 12), power)[0, 0]
        assert abs(band_moment(power, t1, t2) / exact - 1) < 1e-6
    print(f"{name}: t1 = {t1:.2f}, t2 = {t2:.2f} hartree")
    print(f"  decaying cell factor at z=0: {factor.real:.4f}")
    print(f"  pole weight, formula: {predicted:.6f}")
    print(f"  pole weight, contour integral: {abs(contour):.6f}")
    print(f"  pole weight, diagonalization: {diagonal:.6f}")
    print(f"  band weight, quadrature: {band:.6f}")
    for energy in (0.02, 0.10):
        g = closed_form(energy + 1e-12j, t1, t2)
        density = band_density(energy, t1, t2)
        assert abs(-g.imag / np.pi - density) < 1e-6
        print(f"  G({energy:.2f} hartree + i0): {g.real:.4f} "
              f"{g.imag:+.4f} i 1/hartree")
    print(f"  band density at 0.10 hartree: {density:.4f} 1/hartree")

# The weight law on both sides of equal hopping.
print("t1/t2, pole weight by diagonalization, formula:")
for ratio in (0.3, 0.6, 0.9, 1.1, 1.5):
    numeric = gap_weight(ratio * large, large)
    formula = max(0.0, 1 - ratio**2)
    assert abs(numeric - formula) < 1e-8
    print(f"  {ratio:.1f}  {numeric:.6f}  {formula:.6f}")

# A chain with an odd number of sites has one zero mode, on its weak-bond end.
energies, states = np.linalg.eigh(chain(*weak, 81))
mode = states[:, np.argmin(abs(energies))]
ratios = mode[2:10:2] / mode[0:8:2]
assert np.max(abs(ratios + small / large)) < 1e-8
assert np.max(abs(mode[1:10:2])) < 1e-10
assert abs(mode[0]**2 - (1 - (small / large)**2)) < 1e-10
energies, states = np.linalg.eigh(chain(*strong, 81))
far_mode = states[:, np.argmin(abs(energies))]
assert far_mode[0]**2 < 1e-12 and far_mode[-1]**2 > 0.5
print(f"edge state amplitude ratio per cell: {ratios[0]:.4f}")
print(f"edge state probability on sites 1, 3, 5: "
      f"{mode[0]**2:.4f}, {mode[2]**2:.4f}, {mode[4]**2:.4f}")
print(f"sum over these three sites: {np.sum(mode[0:5:2]**2):.4f}")

# Strong first bond: G vanishes linearly at zero energy.
slope = (chain_column(1e-4, *strong)[0] / 1e-4).real
slope_formula = 1 / (strong[1]**2 - strong[0]**2)
assert abs(slope / slope_formula - 1) < 1e-4
print(f"strong first bond, G/E near zero: {slope:.2f} 1/hartree^2 "
      f"(formula {slope_formula:.2f})")

# Equal hoppings: z G falls in proportion to z, so there is no pole.
products = [abs(z * chain_column(z, *equal)[0]) for z in (0.005j, 0.0025j)]
assert abs(products[1] / products[0] - 0.5) < 0.02
assert abs(closed_form(1e-9j, *equal) * large + 1j) < 1e-6
print(f"equal hoppings 0.10 hartree, |zG| at z = 0.0050i, 0.0025i hartree: "
      f"{products[0]:.5f}, {products[1]:.5f}")

# Selecting the root with |t2 G| < 1 fails in the gap for a weak first bond.
for energy in np.linspace(0.002, 0.038, 10):
    assert abs(large * chain_column(energy, *weak)[0]) > 1
true_g = chain_column(0.02, *weak)[0].real
wrong_g = 1 / (large**2 * true_g)
b = 0.02**2 + large**2 - small**2
assert abs(0.02 * large**2 * wrong_g**2 - b * wrong_g + 0.02) < 1e-9
print(f"weak first bond at 0.02 hartree: true root {true_g:.4f}, "
      f"false root {wrong_g:.4f} 1/hartree")
print(f"  t2*G for true and false root: {large * true_g:.4f}, "
      f"{large * wrong_g:.4f}")

print("ALL CHECKS PASSED")
```

Printed output:

```
hoppings: 0.06 and 0.10 hartree
gap edge: 0.0400 hartree = 1.0885 eV
band top: 0.1600 hartree = 4.3538 eV
largest relative error of closed form: 9.9e-15
weak first bond: t1 = 0.06, t2 = 0.10 hartree
  decaying cell factor at z=0: -0.6000
  pole weight, formula: 0.640000
  pole weight, contour integral: 0.640000
  pole weight, diagonalization: 0.640000
  band weight, quadrature: 0.360000
  G(0.02 hartree + i0): 30.7477 -0.0000 i 1/hartree
  G(0.10 hartree + i0): 8.2000 -5.7236 i 1/hartree
  band density at 0.10 hartree: 1.8219 1/hartree
strong first bond: t1 = 0.10, t2 = 0.06 hartree
  decaying cell factor at z=0: -0.6000
  pole weight, formula: 0.000000
  pole weight, contour integral: 0.000000
  pole weight, diagonalization: 0.000000
  band weight, quadrature: 1.000000
  G(0.02 hartree + i0): -3.4785 -0.0000 i 1/hartree
  G(0.10 hartree + i0): 5.0000 -15.8990 i 1/hartree
  band density at 0.10 hartree: 5.0608 1/hartree
t1/t2, pole weight by diagonalization, formula:
  0.3  0.910000  0.910000
  0.6  0.640000  0.640000
  0.9  0.190000  0.190000
  1.1  0.000000  0.000000
  1.5  0.000000  0.000000
edge state amplitude ratio per cell: -0.6000
edge state probability on sites 1, 3, 5: 0.6400, 0.2304, 0.0829
sum over these three sites: 0.9533
strong first bond, G/E near zero: -156.25 1/hartree^2 (formula -156.25)
equal hoppings 0.10 hartree, |zG| at z = 0.0050i, 0.0025i hartree: 0.04877, 0.02469
weak first bond at 0.02 hartree: true root 30.7477, false root 3.2523 1/hartree
  t2*G for true and false root: 3.0748, 0.3252
ALL CHECKS PASSED
```
